# Plasmon and continuum parts of the RPA correlation energy

## Premises

**Student:** I am asked to write the correlation energy of the electron gas as a change in the zero-point energy of oscillators. Electrons are fermions, so where do the oscillators come from?

**Lecturer:** From two premises, added to the following Hamiltonian. Take $N$ nonrelativistic electrons of mass $m$ in a periodic three-dimensional box of volume $V$, with a uniform neutralising background. The temperature is zero, and the Fermi sea fills closed shells with both spins equally. With $n=N/V$, a large box has $k_F=(3\pi^2n)^{1/3}$, $v_F=\hbar k_F/m$ and $E_F=\hbar^2k_F^2/2m$.

In SI units the Coulomb interaction has the Fourier transform $v(q)=e^2/\epsilon_0q^2$, and the plasma frequency is defined by $\omega_p^2=ne^2/\epsilon_0m$. The background cancels the term $\mathbf q=0$, which is left out of every sum, so

$$H=T+\frac12\sum_{\mathbf q}\frac{v(q)}{V}\left(\rho_{\mathbf q}^\dagger\rho_{\mathbf q}-N\right),\qquad \rho_{\mathbf q}=\sum_{\mathbf k\sigma}c^\dagger_{\mathbf k\sigma}c_{\mathbf k+\mathbf q,\sigma}.\tag{1}$$

Here $T$ is the kinetic energy and $c^\dagger_{\mathbf k\sigma}$ creates an electron of wave vector $\mathbf k$ and spin $\sigma$.

Acting on the Fermi sea, $\rho_{\mathbf q}^\dagger$ moves an electron from $\mathbf k$ inside the sphere to $\mathbf k+\mathbf q$ outside it. Label these particle–hole pairs by $\alpha=(\mathbf k,\sigma)$, and let there be $M$ of them for the given $\mathbf q$. Their creation operators and frequencies are

$$b^\dagger_{\mathbf q\alpha}=c^\dagger_{\mathbf k+\mathbf q,\sigma}c_{\mathbf k\sigma},\qquad \omega_\alpha=\frac{\hbar}{m}\left(\mathbf k\cdot\mathbf q+\frac{q^2}{2}\right)>0.\tag{2}$$

For $-\mathbf q$ the label $\alpha$ denotes the pair $(-\mathbf k,\sigma)$, which has the same frequency.

The first premise is to keep the terms of $\rho_{\mathbf q}$ that create or destroy a pair and to drop the rest:

$$\rho_{\mathbf q}=\sum_\alpha\left(b_{\mathbf q\alpha}+b^\dagger_{-\mathbf q\alpha}\right).$$

The second is to treat the pairs as independent bosons, with $T=T_0+\sum_{\mathbf q\alpha}\hbar\omega_\alpha b^\dagger_{\mathbf q\alpha}b_{\mathbf q\alpha}$, where $T_0$ is the kinetic energy of the Fermi sea.

**Student:** The second one is no identity. The square of $b^\dagger$ in (2) vanishes, while a boson can be created twice.

**Lecturer:** That is why it is a premise. The two premises together define the random-phase approximation (RPA), and every result below is a statement about the Hamiltonian they define.

## The zero-point sum

**Student:** That Hamiltonian contains products $b^\dagger b^\dagger$, so the Fermi sea is not its ground state. How do you diagonalise it?

**Lecturer:** Introduce coordinates and momenta,

$$Q_{\mathbf q\alpha}=\sqrt{\frac{\hbar}{2\omega_\alpha}}\left(b_{\mathbf q\alpha}+b^\dagger_{-\mathbf q\alpha}\right),\qquad P_{\mathbf q\alpha}=i\sqrt{\frac{\hbar\omega_\alpha}{2}}\left(b^\dagger_{\mathbf q\alpha}-b_{-\mathbf q\alpha}\right).$$

The boson commutators give $[Q_{\mathbf q\alpha},P_{\mathbf q\alpha}]=i\hbar$. In $\tfrac12(P^\dagger P+\omega_\alpha^2Q^\dagger Q)$ the products $bb$ and $b^\dagger b^\dagger$ cancel, and its sum over $\pm\mathbf q$ equals that of $\hbar\omega_\alpha(b^\dagger b+\tfrac12)$. Since $\rho_{\mathbf q}=\sum_\alpha\sqrt{2\omega_\alpha/\hbar}\,Q_{\mathbf q\alpha}$, equation (1) becomes

$$H=T_0+\frac12\sum_{\mathbf q}\Big[\sum_\alpha\left(P^\dagger_{\mathbf q\alpha}P_{\mathbf q\alpha}-\hbar\omega_\alpha\right)+\sum_{\alpha\beta}Q^\dagger_{\mathbf q\alpha}D_{\alpha\beta}Q_{\mathbf q\beta}-nv(q)\Big],$$

$$D_{\alpha\beta}=\omega_\alpha^2\,\delta_{\alpha\beta}+g\sqrt{\omega_\alpha\omega_\beta},\qquad g=\frac{2v(q)}{\hbar V}.\tag{3}$$

The matrix $D$ is real, symmetric and positive definite. An orthogonal transformation therefore gives independent oscillators, whose squared frequencies $\Omega_j^2$ are the $M$ eigenvalues of $D$.

**Student:** Your coordinates are not Hermitian. Their real and imaginary parts should give two oscillators for each $j$.

**Lecturer:** They do, but $Q_{-\mathbf q\alpha}=Q^\dagger_{\mathbf q\alpha}$, so these two belong to $\mathbf q$ and $-\mathbf q$ together. In a sum over all wave vectors each $\mathbf q$ receives one of them. The ground-state energy is thus $T_0+\sum_{\mathbf q}[\Delta(q)-\tfrac12nv(q)]$, with

$$\Delta(q)=\frac\hbar2\Big(\sum_j\Omega_j-\sum_\alpha\omega_\alpha\Big).\tag{4}$$

**Student:** The interaction adds a positive semidefinite matrix to $D$, so it raises the frequencies and $\Delta$ is positive. How can that yield a negative correlation energy?

**Lecturer:** The correlation energy $E_c$ is defined as the ground-state energy minus the expectation value of $H$ in the Fermi sea. In that state $\langle\rho^\dagger_{\mathbf q}\rho_{\mathbf q}\rangle=M$, for fermions and bosons alike, because each pair that is created must be destroyed again. With the free structure factor $S_0(q)=M/N$, the expectation value of $H$ is $T_0+\sum_{\mathbf q}\tfrac12nv(S_0-1)$, the kinetic plus the exchange energy. Subtraction gives

$$E_c=\sum_{\mathbf q}e_c(q),\qquad e_c=\Delta-\Delta_1,\qquad \Delta_1=\tfrac12\,n\,v(q)\,S_0(q).\tag{5}$$

The term $\Delta_1$ is the first-order part of $\Delta$. To first order in $g$, the diagonal elements $g\omega_\alpha$ in (3) raise the sum of the frequencies by $Mg/2$, and $\hbar Mg/4=\Delta_1$.

## From eigenvalues to a phase

**Student:** Equation (4) asks for $M$ eigenvalues, and $M$ grows with the volume. Must I find them all?

**Lecturer:** No, because the interaction in (3) has rank one. For an invertible matrix $A$ and a column $a$, the matrix determinant lemma reads $\det(A+g\,aa^{\mathsf T})=(1+g\,a^{\mathsf T}A^{-1}a)\det A$. Take $A$ diagonal with entries $\omega_\alpha^2-\omega^2$, and $a_\alpha=\sqrt{\omega_\alpha}$. Then

$$\varepsilon(q,\omega)\equiv1+g\sum_\alpha\frac{\omega_\alpha}{\omega_\alpha^2-\omega^2}=\frac{\prod_j(\Omega_j^2-\omega^2)}{\prod_\alpha(\omega_\alpha^2-\omega^2)}.\tag{6}$$

This defines the RPA dielectric function. Its poles lie at free pair frequencies and its zeros at coupled frequencies. A mode that keeps its free frequency cancels from both (6) and (4).

Now define the phase shift

$$\delta(q,\omega)=\lim_{\eta\to0^+}\arg\varepsilon(q,\omega+i\eta),\qquad\omega>0.$$

**Student:** An argument is ambiguous by multiples of $2\pi$. Which branch do you mean?

**Lecturer:** For positive $\omega$ and $\eta$, each term of the sum in (6) has an imaginary part proportional to $+2\omega\eta$. Hence $\operatorname{Im}\varepsilon>0$ throughout the open first quadrant. On the imaginary axis $\varepsilon$ is real and positive, and I set its argument to zero there. Continuity then fixes $0\le\delta\le\pi$.

Next use the product in (6). The phase of a factor $\Omega^2-(\omega+i\eta)^2$ turns from $0$ to $-\pi$ as $\omega$ passes $\Omega$. If $\mathcal N_0(\omega)$ and $\mathcal N(\omega)$ count the free and the coupled frequencies below $\omega$, it follows that

$$\delta=\pi\left[\mathcal N_0(\omega)-\mathcal N(\omega)\right].\tag{7}$$

Integrate up to a frequency $W$ above all the modes. The integral of $\mathcal N_0$ is $\sum_\alpha(W-\omega_\alpha)$ and that of $\mathcal N$ is $\sum_j(W-\Omega_j)$. Both sums have $M$ terms, so $W$ cancels, and comparison with (4) gives

$$\Delta(q)=\frac{\hbar}{2\pi}\int_0^\infty\delta(q,\omega)\,d\omega.\tag{8}$$

Because $0\le\delta\le\pi$, the bracket in (7) is $0$ or $1$. The frequencies, put in increasing order, therefore interlace:

$$\omega_1\le\Omega_1\le\omega_2\le\dots\le\omega_M\le\Omega_M.$$

## The infinite gas

**Student:** Then your $\delta$ jumps between $0$ and $\pi$, more and more rapidly as the box grows. What entitles you to replace it by the phase of a continuum dielectric function?

**Lecturer:** A change of contour. The function $\ln\varepsilon$ is analytic in the open first quadrant, since $\operatorname{Im}\varepsilon>0$ there. It falls as $\omega^{-2}$ at infinity, and its singularities on the real axis are logarithmic and so integrable. Cauchy's theorem then equates its integral along the positive real axis to its integral along $\omega=iu$. The imaginary part of that equality is

$$\Delta(q)=\frac{\hbar}{2\pi}\int_0^\infty\ln\varepsilon(q,iu)\,du,\qquad \varepsilon(q,iu)=1+g\sum_\alpha\frac{\omega_\alpha}{\omega_\alpha^2+u^2}.\tag{9}$$

For $u>0$ the summand is smooth in $\mathbf k$, so the sum tends to an integral as $V\to\infty$. The product $gM=2nvS_0/\hbar$ stays bounded, so $\varepsilon-1$ is bounded both by a constant times $1/u$ and by a constant times $1/u^2$, independently of $V$. By dominated convergence the limit passes through the $u$ integral.

The limiting function is again analytic in the first quadrant, with a positive imaginary part and the same decay. Turn the contour back, and you recover (8), now with $V\to\infty$ taken before $\eta\to0$.

**Student:** You still haven't shown that $e_c$ is negative.

**Lecturer:** Each fraction in the sum in (9) integrates over $u$ to $\pi/2$. Hence $(\hbar/2\pi)\int_0^\infty(\varepsilon-1)\,du=\hbar gM/4=\Delta_1$, and

$$e_c(q)=\frac{\hbar}{2\pi}\int_0^\infty\left[\ln(1+Y)-Y\right]du,\qquad Y=\varepsilon(q,iu)-1.\tag{10}$$

Since $\ln(1+Y)<Y$ for $Y>0$, $e_c$ is negative at every $q$. The formal expansion of (10) in powers of $Y$ starts at second order; it is called the ring series, and $e_c$ the ring energy.

## The pair continuum

**Student:** To split the integral (8) I need to know where the pair frequencies lie and how densely.

**Lecturer:** Use the variables

$$z=\frac{q}{2k_F},\qquad x=\frac{\omega}{qv_F},\qquad\text{so that}\quad\hbar\omega=4E_Fzx.$$

By (2), the pairs at a given $x>0$ have their holes in a plane, at which the component of $\mathbf k$ along $\mathbf q$ is $k_F(x-z)$. This plane cuts the Fermi sphere in a disc of area $\pi k_F^2[1-(x-z)^2]_+$, where $[y]_+$ means $\max(y,0)$. The states whose $\mathbf k+\mathbf q$ is also occupied form a concentric disc of area $\pi k_F^2[1-(x+z)^2]_+$ and must be removed. With two spin states per wave vector and $V/(2\pi)^3$ wave vectors per unit volume of $\mathbf k$ space, the number of pairs in $dx$ is

$$dM=\tfrac34N\,w(x)\,dx,\qquad w(x)=[1-(x-z)^2]_+-[1-(x+z)^2]_+.\tag{11}$$

For $x>0$ the weight $w$ is positive between $x_-=[z-1]_+$ and $x_+=1+z$ and vanishes elsewhere. The edges of the continuum are therefore

$$\omega_-=\left[\frac{\hbar q^2}{2m}-qv_F\right]_+,\qquad\omega_+=\frac{\hbar q^2}{2m}+qv_F.$$

Integrating the parabolas in (11) gives $S_0=\tfrac32z-\tfrac12z^3$ for $z<1$ and $S_0=1$ for $z\ge1$. It also gives $\int_0^\infty xw\,dx=4z/3$. With the coupling constant

$$\lambda=\frac3{16}\left(\frac{\hbar\omega_p}{E_F}\right)^2,$$

for which $nv=2\lambda E_F/3z^2$, these two moments yield

$$\Delta_1=\frac{\lambda E_F\,S_0}{3z^2},\qquad g\sum_\alpha\omega_\alpha=\omega_p^2.\tag{12}$$

The prefactor of the sum in (6) becomes $3Ng/4qv_F=\lambda/4z^3$, so

$$\varepsilon=1+\frac{\lambda}{4z^3}\int_{x_-}^{x_+}\frac{x'\,w(x')}{x'^2-x^2}\,dx'.\tag{13}$$

**Student:** Inside the continuum that integrand has a pole on the path.

**Lecturer:** The prescription $x\to x+i0$ turns it into a principal value plus an imaginary part. Formula (11), read for negative $x$ as well, is odd, so the integral in (13) equals $\tfrac12\int_{-\infty}^\infty w(x')\,dx'/(x'-x)$. Each parabola then requires the principal value

$$G(y)=\mathrm P\!\int_{-1}^1\frac{1-t^2}{t+y}\,dt=2y+(1-y^2)\ln\left|\frac{y+1}{y-1}\right|,$$

which follows from $1-t^2=(1-y^2)-(t+y)(t-y)$. The function $G$ is odd and continuous, with $G(\pm1)=\pm2$. Writing $\varepsilon=\varepsilon_1+i\varepsilon_2$ for $x>0$, we obtain

$$\varepsilon_1=1+\frac{\lambda}{8z^3}\left[G(z-x)+G(z+x)\right],\qquad\varepsilon_2=\frac{\pi\lambda}{8z^3}\,w(x).\tag{14}$$

## The plasmon

**Student:** Outside the continuum $\varepsilon_2$ vanishes. Doesn't the phase vanish there too?

**Lecturer:** It vanishes where $\varepsilon_1>0$, but it equals $\pi$ where $\varepsilon_1<0$. Below $\omega_-$ the integrand of (13) is positive, so $\varepsilon>1$ and $\delta=0$. Above $\omega_+$ the integrand is negative and increases with $x$, so $\varepsilon$ rises monotonically towards $1$. There is thus one zero above the continuum if $\varepsilon(q,\omega_+)<0$, and none otherwise.

Put $x=1+z$ in (14), and use $G(-1)=-2$ and $G(1+2z)=2+4z-4z(1+z)\ln(1+1/z)$:

$$\varepsilon(q,\omega_+)=1-\frac{\lambda B(z)}{2z^2},\qquad B(z)=(1+z)\ln\left(1+\frac1z\right)-1.\tag{15}$$

The derivative $B'=\ln(1+1/z)-1/z$ is negative, and $B$ falls from infinity to zero. The edge value (15) therefore rises monotonically from $-\infty$ to $1$ as $z$ grows. It changes sign once, at the wave number $q_c=2k_Fz_c$ given by

$$2z_c^2=\lambda B(z_c).\tag{16}$$

For $q<q_c$ the zero above the continuum is the plasmon, of frequency $\omega_{\rm pl}(q)$. The phase is $\pi$ between $\omega_+$ and $\omega_{\rm pl}$ and zero beyond. For $q>q_c$ it is zero everywhere above $\omega_+$.

Split (8) at $\omega_+$ and insert it in (5). Under the two RPA premises, the ring energy of the infinite unpolarised gas at zero temperature is

$$\boxed{e_c(q)=\Delta_{\rm pl}+\Delta_{\rm cont}-\tfrac12\,n\,v(q)\,S_0(q)}\tag{17}$$

with

$$\Delta_{\rm pl}=\begin{cases}\tfrac12\hbar\,(\omega_{\rm pl}-\omega_+),&q<q_c,\\ 0,&q\ge q_c,\end{cases}\qquad\Delta_{\rm cont}=\frac{\hbar}{2\pi}\int_{\omega_-}^{\omega_+}\delta(q,\omega)\,d\omega.$$

**Student:** So in the continuum I take $\delta=\arctan(\varepsilon_2/\varepsilon_1)$?

**Lecturer:** The principal value of that arctangent is too small by $\pi$ wherever $\varepsilon_1<0$. Since $\varepsilon_2>0$ inside the continuum, the form that stays on our branch is

$$\delta=\frac\pi2-\arctan\frac{\varepsilon_1}{\varepsilon_2}.\tag{18}$$

## Consequences

**Student:** An oscillator has the zero-point energy $\tfrac12\hbar\omega_{\rm pl}$. Why does your plasmon get less?

**Lecturer:** The interaction does not add a mode: there are $M$ before and $M$ after. Write (4) as $\tfrac12\hbar\sum_j(\Omega_j-\omega_j)$. By interlacing, each of the first $M-1$ coupled frequencies is confined between two neighbouring free ones, and their shifts add up to $\Delta_{\rm cont}$. The highest, $\Omega_M$, has no free frequency above it. For $q<q_c$ it tends to $\omega_{\rm pl}$ in the infinite gas, while its partner $\omega_M$ tends to $\omega_+$. The subtracted $\tfrac12\hbar\omega_+$ is the zero-point energy that this mode had without interaction.

**Student:** At $q_c$ the plasmon disappears, and the phase at the upper edge switches from $\pi$ to $0$. Shouldn't the energy jump?

**Lecturer:** As $q$ rises to $q_c$, the zero of $\varepsilon$ reaches the edge, so $\Delta_{\rm pl}$ goes continuously to zero. The total $\Delta$ is continuous in $q$, because the integrand of (9) is continuous and obeys the bounds we used. Their difference $\Delta_{\rm cont}$ is then continuous as well.

**Student:** At long wavelengths, at least, I expect to recover $\tfrac12\hbar\omega_p$.

**Lecturer:** You do. At the plasmon, (6) reads $1=g\sum_\alpha\omega_\alpha/(\omega_{\rm pl}^2-\omega_\alpha^2)$. Each denominator lies between $\omega_{\rm pl}^2-\omega_+^2$ and $\omega_{\rm pl}^2$, so the sum rule in (12) gives

$$\omega_p^2<\omega_{\rm pl}^2<\omega_p^2+\omega_+^2.\tag{19}$$

As $q\to0$, $\omega_+$ vanishes, and hence $\Delta_{\rm pl}\to\tfrac12\hbar\omega_p$. The continuum term vanishes too, since $\delta\le\pi$ implies $\Delta_{\rm cont}\le\tfrac12\hbar\omega_+$. The first-order shift grows as $\lambda E_F/2z$, by (12), so $e_c$ behaves as $-\lambda E_F/2z$.

**Student:** For the energy per electron, may I now sum each of the three terms over $\mathbf q$ separately?

**Lecturer:** Replacing the sum in (5) by $V\int d^3q/(2\pi)^3$ gives

$$\frac{E_c}{N}=12\int_0^\infty z^2\,e_c\,dz.\tag{20}$$

The factor $z^2$ removes the singularity at small $z$. The plasmon term can be integrated by itself, since it is bounded and ends at $z_c$. But $z^2\Delta_1$ is constant for $z\ge1$, so its integral diverges, and you must form $\Delta_{\rm cont}-\Delta_1$ before integrating.

That difference is integrable. For $z>1$ the sum rule gives $Y\le\omega_p^2/(\omega_-^2+u^2)$, and $Y-\ln(1+Y)\le Y^2/2$. Equation (10) then yields

$$|e_c|\le\frac{\hbar\omega_p^4}{4\pi}\int_0^\infty\frac{du}{(\omega_-^2+u^2)^2}=\frac{\hbar\omega_p^4}{16\,\omega_-^3}.$$

This bound falls as $z^{-6}$, so (20) converges.

## Illustration at the density of aluminium

**Student:** How is the ring energy divided among the three terms for aluminium?

**Lecturer:** Model it as the uniform gas with the given free-electron plasma energy $\hbar\omega_p$ = 15.8 eV; the numbers that follow belong to this model in the RPA. The definition of $\omega_p$ gives $n$ = 1.81 × 10²³ cm$^{-3}$, and hence $k_F$ = 17.5 nm$^{-1}$, $E_F$ = 11.67 eV and $\lambda$ = 0.344.

Equation (16) has the root $z_c$ = 0.369. The plasmon therefore meets the continuum at $q_c$ = 12.9 nm$^{-1}$, or $q_c/k_F$ = 0.739, where its energy is 23.6 eV.

At each wave number, find $\omega_{\rm pl}$ as the zero of $\varepsilon_1$ in (14) above the edge, integrate the phase (18) across the continuum, and take $\Delta_1$ from (12). All energies in the table are in eV.

| $q/k_F$ | $\hbar\omega_+$ | $\hbar\omega_{\rm pl}$ | $\Delta_{\rm pl}$ | $\Delta_{\rm cont}$ | $\Delta_1$ | $e_c$ |
|---|---|---|---|---|---|---|
| 0.2 | 5.13 | 16.22 | 5.542 | 0.888 | 19.988 | -13.557 |
| 0.4 | 11.20 | 17.57 | 3.181 | 2.097 | 9.894 | -4.615 |
| 0.6 | 18.21 | 20.24 | 1.018 | 3.352 | 6.484 | -2.114 |
| 1.0 | 35.01 | none | 0 | 3.064 | 3.677 | -0.613 |
| 2.5 | 131.29 | none | 0 | 0.845 | 0.856 | -0.011 |

**Student:** Is there a check of that last column that needs no choice of branch?

**Lecturer:** Evaluate (10) with (13) at imaginary frequency, where $\varepsilon$ is real and greater than $1$ and no root has to be found. That integral reproduces the last column in all five rows.

In the first row the plasmon term exceeds the continuum term and supplies 86 percent of the zero-point shift $\Delta$. In the third row, still below $q_c$, its share has fallen to 23 percent. In the last two rows the continuum carries the whole of $\Delta$, and at $q/k_F$ = 2.5 it cancels the first-order shift up to a ring energy whose magnitude is 1.2 percent of $\Delta_1$.